# Why Electron-Only Avalanche Multiplication Has No Gain-Proportional Build-Up Time

Consider a layer of width $W$ under a strong field. An electron enters at $x=0$ and drifts towards $x=W$ at speed $v_e$. Suppose that each electron creates one electron–hole pair at each of three planes, $x=W/4$, $W/2$ and $3W/4$. Holes drift back towards $x=0$ at speed $v_h$ and create nothing.

After the three planes there are 2, 4 and 8 electrons. Each new electron starts beside its parent and moves at the same speed, so all eight reach $x=W$ together at

$$T_e=\frac{W}{v_e}.$$

The last holes are born at $3W/4$, at time $3T_e/4$. They need a further $3T_h/4$ to leave, with $T_h=W/v_h$, so the pulse ends at the later of $T_e$ and $\tfrac34(T_e+T_h)$. With ten planes in the same layer the gain is $2^{10}=1024$, yet the electrons still leave at $T_e$. A hole from the last plane, at $x_l<W$, leaves at $(x_l/W)(T_e+T_h)$. The doublings share one passage through the layer; they do not each require a new one.

## The bound for every pulse

Now let ionization occur at random places. Each carrier type keeps a single drift speed, and diffusion, trapping and photon feedback are left out. The electrons still form one packet at $x=v_et$. A hole born at $x$ appears at time $x/v_e$ and needs $x/v_h$ to return, so it leaves at

$$t_{\rm exit}(x)=\frac{x}{v_e}+\frac{x}{v_h}=\frac{x}{W}\,T,\qquad T=T_e+T_h. \tag{1}$$

Since $x\le W$, no hole remains after $T$, and the electrons have gone by $T_e<T$. Current in the contacts requires moving charge in the layer, so the pulse is over. This holds for each random history, not just for the mean. It uses no ionization probability, so it survives a dead space, the distance a carrier must travel before it can ionize.

If the first electron starts at $x_0>0$, the packet reaches $x$ at $(x-x_0)/v_e$, which is earlier, and the bound still holds. If the speeds depend on position, $T_e$ and $T_h$ become the integrals of $dx/v_e$ and $dx/v_h$ across the layer.

## Gain raises the current within a fixed window

Let an electron ionize with probability $\alpha\,dx$ in a distance $dx$. The mean electron number obeys $dN_e/dt=\alpha v_eN_e$, so that

$$N_e(t)=e^{\alpha v_et}\quad(t<T_e),\qquad M=e^{\alpha W},$$

where $M$ is the mean gain. The mean number of holes born in $dx$ is $\alpha e^{\alpha x}dx$. At time $t$, births have occurred up to $\min(v_et,W)$, while by (1) the holes born below $Wt/T$ have left. Integrating between these limits gives

$$N_h(t)=e^{\alpha\min(v_et,W)}-e^{\alpha Wt/T}\quad(t\le T).$$

At $t=T$ both terms equal $M$ and cancel.

A charge $q$ moving at speed $v$ between plane contacts a distance $W$ apart induces a current $qv/W$. Electrons and holes have opposite charges and opposite velocities, so their currents add:

$$i(t)=\frac qW\left(v_eN_e+v_hN_h\right). \tag{2}$$

The electron part carries the charge

$$\frac{q}{W}\int_0^{T_e}v_ee^{\alpha v_et}\,dt=q\,\frac{M-1}{\alpha W}.$$

A hole born at $x$ travels a distance $x$ and contributes $qx/W$. Integration by parts gives the hole part,

$$\frac qW\int_0^W x\,\alpha e^{\alpha x}dx=q\left[M-\frac{M-1}{\alpha W}\right].$$

The sum is $qM$, as it must be.

As an example take $W=500$ nm, $v_e=10^7$ cm/s and $v_h=5\times10^6$ cm/s. Then $T_e=5$ ps, $T_h=10$ ps and $T=15$ ps. A mean gain of 100 requires $\alpha=\ln(100)/W=9.21\times10^4$ /cm.

Just before 5 ps there are 100 electrons and $100-100^{1/3}=95.4$ holes. Each electron contributes $v_e/W=0.2$ elementary charges per picosecond and each hole 0.1, which gives $20+9.5=29.5$ charges per picosecond, or 4.73 µA. When the electrons leave, the current drops to the hole part, 1.53 µA. At 10 ps it is 1.26 µA, and at 15 ps it is zero.

## How random pulses approach the bound

A larger gain does make a typical pulse end later, though never after $T$, because ionization near the far contact becomes more likely. The model gives the full distribution of end times.

Let $P_n(x)$ be the probability of $n$ electrons at $x$. Each of them can ionize, so

$$\frac{dP_n}{dx}=\alpha\left[(n-1)P_{n-1}-nP_n\right],\qquad P_1(0)=1.$$

The solution is $P_n=p(1-p)^{n-1}$ with $p=e^{-\alpha x}$. To check it, use $dp/dx=-\alpha p$. Both sides then become $\alpha p(1-p)^{n-2}(np-1)$.

For $T_e/T\le y<1$, the pulse has ended by $yT$ if no ionization occurs beyond $yW$. One electron crosses the remaining distance without ionizing with probability $z=e^{-\alpha W(1-y)}=M^y/M$. All $n$ do so with probability $z^n$. Averaging over $n$ with $p=M^{-y}$ gives a geometric series:

$$P(\text{end}\le yT)=\sum_{n\ge1}p(1-p)^{n-1}z^n=\frac{pz}{1-(1-p)z}=\frac{1}{M-M^y+1}. \tag{3}$$

Here $pz=1/M$ and $(1-p)z=(M^y-1)/M$. Setting the probability to one half gives $M^y=M-1$, so the median end is $T\ln(M-1)/\ln M$, provided this exceeds $T_e$; for the present speeds that means $M$ above about 2.3, and below it the median end is $T_e$. For mean gains of 10, 100 and 1000 it is 14.31, 14.97 and 15.00 ps, the last value lying just below the bound. In 1500 simulated pulses of mean gain 100, individual gains ranged from 1 to 770, and none ended after $T$.

## What this means for bandwidth

A finite duration does not by itself fix the bandwidth, so the Fourier transform of (2) is needed. Write $a=\alpha W$, $\omega=2\pi f$ and

$$K(\tau)=\int_0^1e^{(a-i\omega\tau)\xi}d\xi=\frac{e^{a-i\omega\tau}-1}{a-i\omega\tau}.$$

With $\xi=t/T_e$, the electron part of the transform, in units of $q$, is $K(T_e)$. A hole born at $x=\xi W$ gives a constant current $q/T_h$ from $\xi T_e$ to $\xi T$. Its transform is $(e^{-i\omega T_e\xi}-e^{-i\omega T\xi})/(i\omega T_h)$. Weighting this by the births $ae^{a\xi}d\xi$ and dividing the total by $M$ gives

$$R(\omega)=\frac1M\left\{K(T_e)+\frac{a}{i\omega T_h}\left[K(T_e)-K(T)\right]\right\}.$$

For large $a$ at fixed $\omega$, $K(\tau)/M\to e^{-i\omega\tau}/a$. The first term vanishes as $1/a$, and the rest tends to

$$R\to e^{-i\omega T_e}\,\frac{1-e^{-i\omega T_h}}{i\omega T_h},\qquad |R|\to\left|\frac{\sin(\pi fT_h)}{\pi fT_h}\right|.$$

In this limit almost all pairs are born near $x=W$, and their holes cross the whole layer together. The response falls to $1/\sqrt2$ at 44.3 GHz. To the next order, $K(\tau)/M\simeq e^{-i\omega\tau}(1+i\omega\tau/a)/a$. Inserting this in $R$ and using $T_e+T_h=T$ multiplies the limit by $1+i\omega T/a$. At this order only the phase changes, so $|R|$ is corrected at order $1/a^2$. Since $a=\ln M$, the approach is still slow in $M$.

At mean gains of 10, 100 and 1000, the full expression gives 40.3, 40.8 and 42.0 GHz. Width and speeds are held fixed here, and only $\alpha$ is changed. Between gains of 10 and 1000 the bandwidth therefore stays within 40 to 42 GHz, with a shallow minimum of 40.1 GHz near gains of 15 to 20. It does fall at low gain: without multiplication it is $0.443/T_e=88.6$ GHz, and it drops to 51 GHz at gain 2 as the holes begin to carry charge and lengthen the pulse. Their lower speed deepens the drop: with $v_h=v_e$ the bandwidth falls only to 68 GHz at gain 2, and it rises from 65 to 78 GHz between gains of 10 and 1000, so the nearly constant value above belongs to this ratio of speeds.

## What changes when holes ionize

Let holes ionize with coefficient $\beta=k\alpha$, where $0<k<1$. A returning hole can now start a new electron upstream. That electron begins another passage, and its holes can do the same. No finite number of transits bounds every history.

Let $J_e$ and $J_h$ be the mean numbers of electrons moving right and holes moving left per unit time. The densities are $J_e/v_e$ and $J_h/v_h$, and both kinds are created at the rate $\alpha J_e+\beta J_h$ per unit length. After a Laplace transform in time, with factor $e^{-st}$, the continuity equations become, with $\xi=x/W$,

$$\frac{d}{d\xi}\begin{pmatrix}J_e\\J_h\end{pmatrix}=A\begin{pmatrix}J_e\\J_h\end{pmatrix},\qquad A=\begin{pmatrix}a-sT_e&ka\\-a&sT_h-ka\end{pmatrix}.$$

The signs in the second row are reversed because holes move towards smaller $x$. One electron enters, so $J_e(0)=1$; no hole enters at the far side, so $J_h(W)=0$. With $E=e^A$, the second condition gives $J_h(0)=-E_{21}/E_{22}$, and hence

$$J_e(W)=E_{11}-\frac{E_{12}E_{21}}{E_{22}}=\frac{\det E}{E_{22}}=\frac{e^{\operatorname{tr}A}}{E_{22}}. \tag{4}$$

A zero of $E_{22}$ at $s=-1/\tau$ is a pole, which gives a tail $e^{-t/\tau}$. There are also complex zeros, which decay faster and make the tail ripple. They matter little near breakdown, but at small $k$ they lie close: for $k=0.001$ and $a=\ln100$ the real zero is at $-0.23$ /ps and the next pair at $-0.28\pm0.52i$ /ps, so over the first few transits the tail is not a single exponential.

To find $E_{22}$, subtract half the trace from the diagonal of $A$. The remaining matrix has diagonal elements $\sigma$ and $-\sigma$, and its square is $\delta^2$ times the unit matrix, with

$$\sigma=\frac{(1+k)a-sT}{2},\qquad \delta^2=\sigma^2-ka^2.$$

The even and odd terms of the exponential series then sum to

$$E_{22}=e^{\operatorname{tr}A/2}F,\qquad F=\cosh\delta-\frac{\sigma}{\delta}\sinh\delta.$$

For $k=0$, $\delta=\sigma$ and $F=e^{-\sigma}$. Since $\operatorname{tr}A=a+s(T_h-T_e)$, the exponents add to give $E_{22}=e^{sT_h}$. This has no zero, so there is no exponential tail, in agreement with (1).

For $k>0$ and $s=0$, $\delta=(1-k)a/2$ and $\sigma/\delta=(1+k)/(1-k)$. Thus $F=(e^{-\delta}-ke^\delta)/(1-k)$. Since $\operatorname{tr}A=2\delta$, (4) gives the mean gain

$$M=\frac{e^\delta}{F}=\frac{1-k}{e^{-(1-k)a}-k}. \tag{5}$$

It diverges at breakdown, where $e^{-(1-k)a}=k$.

Close to breakdown, $F(s)\simeq F(0)+sF'(0)$, where the prime means $d/ds$. The zero then lies at $s=-F(0)/F'(0)$. Because $F(0)=e^\delta/M$,

$$\tau\simeq M\tau_1,\qquad \tau_1=e^{-\delta}F'(0).$$

To evaluate $F'(0)$, use $d\sigma/ds=-T/2$ and $d\delta/d\sigma=\sigma/\delta$:

$$\frac{dF}{d\sigma}=\frac{\sinh\delta}{\delta}(\sigma-1)-\frac{\sigma^2\cosh\delta}{\delta^2}+\frac{\sigma^2\sinh\delta}{\delta^3}.$$

At breakdown $F=0$, so $\cosh\delta=(\sigma/\delta)\sinh\delta$. Substitution gives

$$\frac{dF}{d\sigma}=\frac{\sinh\delta}{\delta}(\sigma-1)\left(1-\frac{\sigma^2}{\delta^2}\right)=-\frac{\sinh\delta}{\delta}(\sigma-1)\frac{ka^2}{\delta^2}.$$

Multiply by $-T/2$ and by $e^{-\delta}$. At breakdown $e^{-\delta}\sinh\delta=(1-e^{-2\delta})/2=(1-k)/2$, and $a=\ln(1/k)/(1-k)$. With $\delta=(1-k)a/2$ and $\sigma=(1+k)a/2$, the result is

$$\tau_1=\frac{2kT(\sigma-1)}{a(1-k)^2}=\frac{kT}{(1-k)^2}\left[1+k-\frac{2(1-k)}{\ln(1/k)}\right]. \tag{6}$$

For $k=0.2$ and $T=15$ ps, the prefactor is 4.69 ps and the bracket is 0.206, so $\tau_1=0.965$ ps. At mean gains of 100 and 1000, the pole of (4) gives decay times of 97.9 and 966.5 ps, close to $M\tau_1$. At gain 10 the pole gives 11.0 ps against 9.6 ps from the near-breakdown formula, which is less accurate there.

Near this pole, (4) is approximately $M/(1+sM\tau_1)$. Its inverse transform is $\tau_1^{-1}e^{-t/(M\tau_1)}$. To leading order, the initial height of the tail does not depend on $M$: close to breakdown, additional mean gain comes from a longer tail of the mean signal. With $k=0$, additional gain comes from more electrons in the same passage. This is the origin of the different time behaviour. The time $M\tau_1$ describes the mean, not a typical pulse: in simulated pulses with $k=0.2$ and mean gain 100 the median end is still about 15 ps, about half outlast $T$ and about 5% are still running at 120 ps. The tail comes from these long pulses, whose average current grows with time, and the largest tenth of the pulses carries about 80% of the charge.

## How small the hole contribution must be

Equation (6) cannot be used for $k\to0$ at fixed gain, because that limit moves away from breakdown. Let $M_0=e^a$ be the gain without hole ionization, and expand (5) at fixed $a$ to first order in $k$. The denominator is $M_0^{-1}[1+k(a-M_0)]$, so

$$M\simeq M_0\left[1+k(M_0-1-a)\right].$$

For large $M_0$, the effect of feedback on the mean gain is weak when $kM_0\ll1$. At $M_0=100$ and $k=0.001$, the predicted increase is $0.001\times(100-1-4.6)=9.4\%$; equation (5) gives a gain of 110. In the mean current, 6.4% of the charge then arrives after $T$. Single pulses are more sensitive: the first holes travel a mean total distance $W[M_0-(M_0-1)/a]$, so they ionize $k(aM_0-M_0+1)=0.36$ times on average, and about 23% of simulated pulses outlast $T$. At $k=0.005$, with $\alpha$ still fixed, the gain is 190 and the late fraction is 38%. Breakdown occurs at $k=0.0105$.

## The model beside a real device

The width, the speeds and a field of 3 MV/cm are rough values for a thin wide-gap ultraviolet avalanche photodiode. Several common fits for 4H-SiC and GaN, used as local coefficients, put the breakdown of a 500 nm layer at roughly 2.7 to 3.0 MV/cm, and fits for GaN can lie somewhat higher, so this field lies near breakdown. Ionization by one carrier alone is an idealization that such a device should not be expected to meet. In 4H-SiC and GaN most published fits make holes the stronger ionizers near this field, with the weaker coefficient a few percent of the stronger or more. That is above the value 0.0105 found above, so in these materials a gain of 100 in such a layer involves feedback and the bound does not apply. If only holes ionized and entered at the opposite side, the same bound would hold with the roles exchanged. The bandwidth figures would not carry over: with the slower carrier ionizing they are 45, 56 and 65 GHz at gains of 10, 100 and 1000, tending to $0.443/T_e=88.6$ GHz. When both ionize, the decay time can far exceed 15 ps, as the 98 ps at $k=0.2$ and gain 100 shows; for $k=0.02$, 0.05 and 0.1 at the same gain it is 20, 37 and 61 ps. These values assume that the stronger ionizer enters the layer. If the weaker one enters, a gain of 100 lies closer to breakdown, and for coefficient ratios of 0.02, 0.05, 0.1 and 0.2 the decay time is about 810, 690, 590 and 480 ps. The model also varies $\alpha$ at fixed field, whereas a real bias changes both.

Other effects delay the end of the pulse by a few picoseconds, much less than strong hole feedback but not negligible beside $T$. With diffusion coefficients roughly estimated as speed over field times $kT/q$, taking $kT=1$ eV (3.3 and 1.7 cm²/s), diffusion blurs it by about 1.3 ps rms (1.1 ps if 1 eV is taken as $\tfrac32kT$); if the delays of 100 carriers are treated as independent and Gaussian, the last one is on average at most about 4 ps late. This estimate scales as $\sqrt{2\ln M}$, so with diffusion the strict bound is lost: at gains of 100 and above most pulses end after $T$, and the end moves slowly later as the gain rises. A device 20 µm in diameter with relative permittivity 9 and a 50 ohm load has an $RC$ time of 2.5 ps, which adds a circuit tail and, as a single-pole filter on $R$, lowers the bandwidth at gain 100 from 40.8 to about 33 GHz. A separate depleted absorbing layer on the entry side is crossed by the entering electron and again by the returning holes, so it adds both of its transit times to the bound. Temperature enters the bound through the speeds, since $T$ varies as $1/v$ if both change by the same factor.

Some effects mainly change the gain. A dead space of 17 nm, with the $\alpha$ chosen for gain 100 taken as the ionization rate once the dead space has been crossed, lowers the simulated mean gain to about 32, while the bound remains. If the electrons of one avalanche lay on a flat disc of radius 58 nm, the diffusion length, their field would be 3% of the applied field at gain 100 and 32% at gain 1000. This overestimates it, because diffusion also spreads the packet along the field: a spherical Gaussian cloud of that rms width has a peak field about ten times smaller, some 3% at gain 1000. The electrons share part of their diffusion history, so they spread only about 51 nm around their centre, and the holes just behind them add their own field; together these raise the peak to roughly 4 to 5% for 1000 electrons in an unbounded medium, with collection and image charges at the contact left out (relative permittivity 9 throughout). Since $\alpha$ depends steeply on field and single pulses reach several times the mean gain, a constant $\alpha$ is least safe for the largest pulses, and the time bound holds only if the drift speeds are maintained. Band-to-band tunnelling, estimated with Kane's two-band formula for a direct 3.3 eV gap and a reduced mass of $0.15m_e$, supplies about $3\times10^{-7}$ pairs per 15 ps window in the 20 µm device above; the count is proportional to the device area. The exponent is 44, so this figure is very sensitive to the inputs: it becomes about $9\times10^{-4}$ for $0.10m_e$, $4\times10^{-10}$ for $0.20m_e$, and $2\times10^{-5}$ at 3.3 MV/cm. Over this range, and for a device of this size, it is negligible for the shape of one pulse; indirect gaps and trap-assisted tunnelling are not covered. All inputs to these estimates are rough values.

## Numbers as computed

```
layer width 500 nm, field 3.0 MV/cm
speeds: electron 1.0e+07, hole 5.0e+06 cm/s
T_e = 5.00 ps, T_h = 10.00 ps, bound T = 15.00 ps
voltage across layer 150 V
-- electrons only (k = 0) --
M = 10: alpha = 4.605e+04 /cm, 4000 random pulses
  sampled mean gain 10.1 +- 0.2
  single-pulse gains 1 to 82
  latest end 15.0000 ps
  median end, formula 14.3136 ps
  3 dB bandwidth 40.3 GHz
M = 100: alpha = 9.210e+04 /cm, 1500 random pulses
  sampled mean gain 104.0 +- 2.6
  single-pulse gains 1 to 770
  latest end 15.0000 ps
  median end, formula 14.9673 ps
  3 dB bandwidth 40.8 GHz
  mean current just before T_e 4.73 uA
  mean current just after T_e 1.53 uA
  mean current at 10 ps 1.26 uA
M = 1000: alpha = 1.382e+05 /cm, 200 random pulses
  sampled mean gain 1115.6 +- 81.6
  single-pulse gains 7 to 7084
  latest end 15.0000 ps
  median end, formula 14.9978 ps
  3 dB bandwidth 42.0 GHz
large-gain bandwidth limit 44.3 GHz
dead space 16.7 nm (threshold 5.0 eV), alpha of M=100:
  mean gain 31.9, latest end 15.0000 ps
-- holes ionize too (k = 0.2) --
decay time per unit gain tau_1 = 0.9650 ps
M = 10: decay time 11.0 ps, M*tau_1 = 9.6 ps
M = 100: decay time 97.9 ps, M*tau_1 = 96.5 ps
M = 1000: decay time 966.5 ps, M*tau_1 = 965.0 ps
M = 20: charge after T 51.8 %, pulses outlasting T 39.9 %
  longest of 3000 pulses 190 ps
-- neglected effects, M = 100 unless stated --
breakdown at this alpha if k reaches 0.0105
k = 0.001: gain 110, charge after T 6.40 %
k = 0.005: gain 190, charge after T 38.16 %
diffusion (hot energy 1.0 eV): D_e 3.3, D_h 1.7 cm2/s
  rms blur of end 1.29 ps, last of M carriers 3.9 ps
space charge, M = 100: 0.096 MV/cm = 3.2 % of field (radius 58 nm)
space charge, M = 1000: 0.960 MV/cm = 32.0 % of field (radius 58 nm)
RC time 2.50 ps (20 um diameter, 50 ohm, eps_r 9)
tunnelling (Kane, gap 3.3 eV, mass 0.15 m_e): exponent 44.0
  2.2e+04 pairs/s in device, 3.3e-07 per time T
```
